# Long-range kernel of a weakly inhomogeneous electron gas

## 1. Setting and result

### Conventions

- Hartree atomic units, $\hbar=m=e=4\pi\varepsilon_0=1$. Potentials are potential energies of an electron.
- The interaction is instantaneous, $v(k)=4\pi/k^2$.
- Perturbations vary as $e^{-i\omega t}$ with $\operatorname{Im}\omega>0$. Real frequencies are reached as limits.
- There are $N$ electrons in a volume $\Omega$ with a neutralising background, in a spin-unpolarised ground state. The thermodynamic limit is taken at fixed $\bar n=N/\Omega$.

A static lattice potential modulates the density:

$$V(\mathbf r)={\sum_{\mathbf G}}'V_{\mathbf G}\,e^{i\mathbf G\cdot\mathbf r},\qquad n(\mathbf r)=\bar n+{\sum_{\mathbf G}}'n_{\mathbf G}\,e^{i\mathbf G\cdot\mathbf r}.$$

The prime excludes $\mathbf G=0$. Both functions are real, so $V_{-\mathbf G}=V_{\mathbf G}^*$ and $n_{-\mathbf G}=n_{\mathbf G}^*$. Finitely many $V_{\mathbf G}$ are nonzero, and all are proportional to a small parameter $\lambda$.

Lattice periodicity couples the wave vectors $\mathbf k=\mathbf q+\mathbf G$ and $\mathbf k'=\mathbf q+\mathbf G'$. Each response function or kernel is therefore a matrix $Z_{\mathbf G\mathbf G'}=Z(\mathbf k,\mathbf k',\omega)$. The element $Z_{00}$ is the *head*, the elements $Z_{\mathbf G0}$ and $Z_{0\mathbf G}$ with $\mathbf G\ne0$ are the *wings*, and the rest is the *body*.

**Order counting.** All matrices are taken to have expansions in $\lambda$ at fixed $\bar n$. At order $\lambda^0$ they are diagonal in $\mathbf G$. Each factor of $V$ transfers a nonzero reciprocal vector. Off-diagonal elements thus start at order $\lambda$, and diagonal elements have no term of order $\lambda$.

### Scalar kernel

Let $\chi$ be the density response to an external potential. Let $\chi_s$ be the response of independent electrons in the static Kohn–Sham potential $V_s=V+V_H+V_{xc}$. The kernel is defined by

$$\chi^{-1}=\chi_s^{-1}-v-f_{xc}.$$

The head of $v$ diverges as $q\to0$. To remove it, count the induced $\mathbf G=0$ Hartree potential as part of the driving potential. The response $\bar\chi$ to this combined potential obeys $\bar\chi^{-1}=\chi^{-1}+v(q)\,\delta_{\mathbf G0}\delta_{\mathbf G'0}$. Hence

$$f_{xc}=\chi_s^{-1}-\bar\chi^{-1}-\bar v,\tag{1}$$

where $\bar v$ is $v$ with its head set to zero.

For the uniform gas of density $\bar n$, write $\chi_h$ and $\chi_{sh}$ for the interacting and independent-electron responses. Its scalar kernel is

$$f_h(k,\omega)=\frac1{\chi_{sh}(k,\omega)}-\frac1{\chi_h(k,\omega)}-\frac{4\pi}{k^2}.\tag{2}$$

The interacting and Kohn–Sham systems have the same ground-state density. To first order in $\lambda$,

$$n_{\mathbf G}=\chi_h(G,0)\,V_{\mathbf G}=\chi_{sh}(G,0)\,V_{s,\mathbf G}.\tag{3}$$

With $V_{H,\mathbf G}=4\pi n_{\mathbf G}/G^2$, equations (2) and (3) give, to the same order,

$$V_{xc,\mathbf G}=f_h(G,0)\,n_{\mathbf G}.\tag{4}$$

Two abbreviations are used below, with $\hat{\mathbf q}=\mathbf q/q$:

$$g_{\mathbf G}=\hat{\mathbf q}\cdot\mathbf G,\qquad \Delta Z(G)=Z(G,\omega)-Z(G,0).$$

### Result

Let $q\to0$ at fixed $\hat{\mathbf q}$ and fixed $\omega\ne0$. Then $q^2f_{xc}(\mathbf q,\mathbf q,\omega)\to\alpha(\omega)$, with

$$\boxed{\;\alpha(\omega)=\frac1{\bar n^2}{\sum_{\mathbf G}}'(\hat{\mathbf q}\cdot\mathbf G)^2\,\big[f_h(G,\omega)-f_h(G,0)\big]\,|n_{\mathbf G}|^2+O(\lambda^3).\;}\tag{5}$$

The sign convention is $f_{xc}\simeq+\alpha/q^2$. Both routes also give the wing, to first order in $\lambda$:

$$\lim_{q\to0}q\,(f_{xc})_{\mathbf G0}=-g_{\mathbf G}\,\frac{n_{\mathbf G}}{\bar n}\,\Delta f_h(G).\tag{6}$$

## 2. Route A: translation sum rule for the tensor kernel

### A1. The tensor kernel

Apply a weak force $\mathbf F(\mathbf r)$ per electron. It enters the Hamiltonian through $\tfrac12(\mathbf p+\mathbf A)^2$ with $\mathbf F=\partial_t\mathbf A$, so it may have a transverse part. As in $\bar\chi$, the induced $\mathbf G=0$ Hartree force is counted as part of $\mathbf F$.

Describe the induced current by a displacement density $\mathbf P$:

$$\mathbf j=-i\omega\mathbf P,\qquad \delta n=-\nabla\cdot\mathbf P.$$

The second relation is the continuity equation. Define the response $R$ by $\mathbf P=R\,\mathbf F$ and set $M=R^{-1}$. Each element $M_{\mathbf G\mathbf G'}$ is a $3\times3$ tensor. Define $R_s$ and $M_s$ in the same way for the Kohn–Sham electrons.

Premise: the Kohn–Sham electrons carry the same current when driven by the force $\mathbf F-C\mathbf P-K\mathbf P$. Here $-C\mathbf P$ is the Hartree force and $-K\mathbf P$ is the exchange-correlation force. Then

$$M=M_s+C+K.\tag{7}$$

The exchange-correlation vector potential is $\mathbf A_{xc}=K\mathbf j/\omega^2$, so $K/\omega^2$ is the tensor kernel of current-density functional theory.

Introduce the projectors $L_{\mathbf k}=\hat{\mathbf k}\hat{\mathbf k}$ and $T_{\mathbf k}=1-L_{\mathbf k}$; vectors written side by side form a dyadic. The matrix $C$ is diagonal in $\mathbf G$. It equals $4\pi L_{\mathbf k}$ for $\mathbf G\ne0$ and zero for $\mathbf G=0$.

A scalar potential $\delta V e^{i\mathbf k'\cdot\mathbf r}$ exerts a force of amplitude $-i\mathbf k'\delta V$. The induced density at $\mathbf k$ is $-i\mathbf k\cdot\mathbf P$. Therefore

$$\bar\chi_{\mathbf G\mathbf G'}=-\mathbf k\cdot R_{\mathbf G\mathbf G'}\cdot\mathbf k',\tag{8}$$

and the same relation links $\chi_s$ to $R_s$.

In the uniform gas, isotropy gives $M_h=M_LL_{\mathbf k}+M_TT_{\mathbf k}$, and likewise $M_{sh}=M_{sL}L_{\mathbf k}+M_{sT}T_{\mathbf k}$. By (8), $M_L=-k^2/\chi_h$ and $M_{sL}=-k^2/\chi_{sh}$ for $\mathbf G\neq0$. Equations (2) and (7) then give

$$K_h(\mathbf k)=k^2\big[f_h(k,\omega)\,L_{\mathbf k}+f_T(k,\omega)\,T_{\mathbf k}\big],\qquad k^2f_T=M_T-M_{sT}.\tag{9}$$

The second equation defines the transverse kernel $f_T$.

### A2. Rigid translation

Let $\Psi_0$ be the ground state, with energy $E_0$. For a displacement $\mathbf u(t)$ common to all electrons, form

$$\Psi=\Psi_0(\{\mathbf r_i-\mathbf u\})\,\exp\Big[i\dot{\mathbf u}\cdot\sum_i\mathbf r_i-iE_0t-\frac{iN}2\int^t\dot{\mathbf u}^2\,dt'\Big].$$

Insert this into the Schrödinger equation.

- The terms $-i\dot{\mathbf u}\cdot\sum_i\nabla_i\Psi_0$ and $\tfrac12N\dot{\mathbf u}^2\Psi_0$ arise from both $i\partial_t$ and the kinetic energy. They cancel.
- The interaction is unchanged by a common shift.
- The time derivative of the phase leaves the term $-\ddot{\mathbf u}\cdot\sum_i\mathbf r_i$.

So $\Psi$ is a solution in the potential $V(\mathbf r-\mathbf u)-\ddot{\mathbf u}\cdot\mathbf r$. Its density is $n(\mathbf r-\mathbf u)$ and its current is $n(\mathbf r-\mathbf u)\,\dot{\mathbf u}$.

Linearise in $\mathbf u\propto e^{-i\omega t}$. The force

$$\mathbf F=-\omega^2\mathbf u+(\mathbf u\cdot\nabla)\nabla V$$

produces the response $\mathbf P=n(\mathbf r)\,\mathbf u$. Both fields are lattice periodic, so they belong to $\mathbf q=0$. Write $\mathbf F=M\mathbf P$ in Fourier components, with $n_{\mathbf G=0}\equiv\bar n$. Since $\mathbf u$ is arbitrary,

$$\sum_{\mathbf G'}M_{\mathbf G\mathbf G'}\,n_{\mathbf G'}=-\omega^2\delta_{\mathbf G0}\,1-\mathbf G\mathbf G\,V_{\mathbf G}.\tag{10}$$

The same argument holds for independent electrons, with $M_s$ and $V_s$ in place of $M$ and $V$. The Hartree term obeys

$$\sum_{\mathbf G'}C_{\mathbf G\mathbf G'}\,n_{\mathbf G'}=\mathbf G\mathbf G\,V_{H,\mathbf G}.$$

Subtract according to (7). The inertial term cancels, and $V_s-V-V_H=V_{xc}$ remains:

$$\sum_{\mathbf G'}K_{\mathbf G\mathbf G'}\,n_{\mathbf G'}=\mathbf G\mathbf G\,V_{xc,\mathbf G}.\tag{11}$$

No expansion in $\lambda$ has entered (10) or (11). Premise: $M$ and $M_s$ are continuous at $\mathbf q=0$ for $\omega\ne0$. The two sum rules then constrain the limits $q\to0$.

### A3. Wings and head of the tensor kernel

Take a row $\mathbf G\ne0$ of (11). At order $\lambda$, the terms $\mathbf G'=0$ and $\mathbf G'=\mathbf G$ contribute; the others are of order $\lambda^2$. With (4),

$$K_{\mathbf G0}\,\bar n+K_h(\mathbf G)\,n_{\mathbf G}=G^2f_h(G,0)\,L_{\mathbf G}\,n_{\mathbf G}.$$

Insert (9):

$$K_{\mathbf G0}=-\frac{n_{\mathbf G}}{\bar n}\,G^2\big[\Delta f_h(G)\,L_{\mathbf G}+f_T(G,\omega)\,T_{\mathbf G}\big].\tag{12}$$

Premise: the ground state is invariant under time reversal. Onsager reciprocity then gives $R_{ij}(\mathbf k,\mathbf k')=R_{ji}(-\mathbf k',-\mathbf k)$. The matrices $M$, $M_s$ and $K$ inherit this symmetry. Thus $K_{0\mathbf G}$ is the transpose of $K_{-\mathbf G,0}$, which is (12) with $n_{\mathbf G}$ replaced by $n_{-\mathbf G}$.

The row $\mathbf G=0$ of (11) reads

$$K_{00}\,\bar n+{\sum_{\mathbf G}}'K_{0\mathbf G}\,n_{\mathbf G}=0.$$

The first-order wings therefore fix the head to second order:

$$K_{00}=\frac1{\bar n^2}{\sum_{\mathbf G}}'|n_{\mathbf G}|^2\,G^2\big[\Delta f_h(G)\,L_{\mathbf G}+f_T(G,\omega)\,T_{\mathbf G}\big].$$

Project on $\hat{\mathbf q}$, using $G^2\,\hat{\mathbf q}\cdot L_{\mathbf G}\cdot\hat{\mathbf q}=g_{\mathbf G}^2$:

$$\hat{\mathbf q}\cdot K_{00}\cdot\hat{\mathbf q}=\frac1{\bar n^2}{\sum_{\mathbf G}}'|n_{\mathbf G}|^2\big[g_{\mathbf G}^2\,\Delta f_h(G)+(G^2-g_{\mathbf G}^2)\,f_T(G,\omega)\big].\tag{13}$$

### A4. From the tensor to the scalar kernel

At each $\mathbf k$, split vectors into the component along $\hat{\mathbf k}$ (label $L$) and the two transverse components (label $T$). Equation (8) becomes $\bar\chi_{\mathbf G\mathbf G'}=-kk'R^{LL}_{\mathbf G\mathbf G'}$.

Equation (1) needs the inverse of the block $R^{LL}$. Since $R=M^{-1}$, block inversion gives that inverse as a Schur complement:

$$S\equiv(R^{LL})^{-1}=M^{LL}-M^{LT}(M^{TT})^{-1}M^{TL}.\tag{14}$$

Hence $(\bar\chi^{-1})_{\mathbf G\mathbf G'}=-S_{\mathbf G\mathbf G'}/(kk')$. Define $S_s$ from $M_s$ in the same way. The matrix $\bar v$ has neither head nor wings, so (1) gives

$$q^2(f_{xc})_{00}=(S-S_s)_{00},\qquad kq\,(f_{xc})_{\mathbf G0}=(S-S_s)_{\mathbf G0}.\tag{15}$$

Now count orders in (14).

- The uniform gas has no $LT$ block, so $M^{LT}$ and $M^{TL}$ start at order $\lambda$.
- To second order in $S$, the inverse $(M^{TT})^{-1}$ may therefore be taken at order $\lambda^0$. It is diagonal, with entries $1/M_T(G)$ for $\mathbf G\ne0$.
- By (10), its $\mathbf G=0$ entry is $-\bar n/\omega^2$, which is finite. The element $M^{LT}_{00}$ is of order $\lambda^2$, so this entry first contributes to $S_{00}$ at order $\lambda^4$.

The transverse parts of the wings of $M$ remain to be found. Take a row $\mathbf G\ne0$ of (10) at order $\lambda$ and multiply from the left by $T_{\mathbf G}$. The potential term drops out because $T_{\mathbf G}\mathbf G=0$. This gives the first relation below, and reciprocity gives the second:

$$T_{\mathbf G}M_{\mathbf G0}=-\frac{n_{\mathbf G}}{\bar n}M_T(G)\,T_{\mathbf G},\qquad M_{0\mathbf G}T_{\mathbf G}=-\frac{n_{-\mathbf G}}{\bar n}M_T(G)\,T_{\mathbf G}.$$

Insert both into (14). Two factors of $M_T$ meet one factor of $1/M_T$:

$$S_{00}=\hat{\mathbf q}\cdot M_{00}\cdot\hat{\mathbf q}-\frac1{\bar n^2}{\sum_{\mathbf G}}'|n_{\mathbf G}|^2\Big(1-\frac{g_{\mathbf G}^2}{G^2}\Big)M_T(G).\tag{16}$$

The same equation holds for $S_s$, with $M_s$ and $M_{sT}$, and with the same $n_{\mathbf G}$.

### A5. Cancellation of the transverse kernel

Subtract the two versions of (16). By (7), $(M-M_s)_{00}=K_{00}$. By (9), $M_T-M_{sT}=G^2f_T$. Equation (15) becomes

$$\alpha=\hat{\mathbf q}\cdot K_{00}\cdot\hat{\mathbf q}-\frac1{\bar n^2}{\sum_{\mathbf G}}'|n_{\mathbf G}|^2\,(G^2-g_{\mathbf G}^2)\,f_T(G,\omega).$$

The last sum cancels the $f_T$ term of (13), leaving

$$\alpha=\frac1{\bar n^2}{\sum_{\mathbf G}}'g_{\mathbf G}^2\,\Delta f_h(G)\,|n_{\mathbf G}|^2.$$

This is (5).

For the wing, $S=M^{LL}$ at order $\lambda$. Then (15) gives $q\,(f_{xc})_{\mathbf G0}\to\hat{\mathbf G}\cdot K_{\mathbf G0}\cdot\hat{\mathbf q}/G$. Inserting (12) yields (6).

## 3. Route B: equations of motion for the density response

### B1. Kubo functions

Define the density and current operators

$$\rho_{\mathbf k}=\sum_ie^{-i\mathbf k\cdot\mathbf r_i},\qquad \mathbf J_{\mathbf k}=\frac12\sum_i\{\mathbf p_i,e^{-i\mathbf k\cdot\mathbf r_i}\},$$

so that $\langle\rho_{\mathbf G}\rangle=\Omega\,n_{\mathbf G}$. The Hamiltonian is

$$H=\sum_i\frac{p_i^2}2+{\sum_{\mathbf G}}'V_{\mathbf G}\,\rho_{-\mathbf G}+W.$$

Here $W$ is the Coulomb interaction without its Fourier components $\pm\mathbf q$. Premise: in the thermodynamic limit these components act on the response as the macroscopic Hartree potential. The density response of $H$ is then $\bar\chi$.

For two operators, define the retarded function

$$\langle\!\langle X;Y\rangle\!\rangle=-i\int_0^\infty dt\,e^{i\omega t}\,\langle[X(t),Y]\rangle.$$

The Kubo formula reads

$$\Omega\,\bar\chi_{\mathbf G\mathbf G'}=\langle\!\langle\rho_{\mathbf q+\mathbf G};\rho_{-\mathbf q-\mathbf G'}\rangle\!\rangle.$$

Integrate the definition by parts; the upper limit drops out because $\operatorname{Im}\omega>0$. The ground state is stationary, so the time derivative can be placed on either operator:

$$\omega\langle\!\langle X;Y\rangle\!\rangle=\langle[X,Y]\rangle+\langle\!\langle[X,H];Y\rangle\!\rangle,\tag{17a}$$

$$\omega\langle\!\langle X;Y\rangle\!\rangle=\langle[X,Y]\rangle-\langle\!\langle X;[Y,H]\rangle\!\rangle.\tag{17b}$$

### B2. Commutators

Densities commute with each other, with the lattice term and with $W$. From $[\mathbf p,e^{-i\mathbf k\cdot\mathbf r}]=-\mathbf k\,e^{-i\mathbf k\cdot\mathbf r}$,

$$[\rho_{\mathbf k},H]=\mathbf k\cdot\mathbf J_{\mathbf k},\qquad[\mathbf q\cdot\mathbf J_{\mathbf q},\rho_{-\mathbf q}]=Nq^2.\tag{18}$$

Let $Q=\hat{\mathbf q}\cdot\sum_i\mathbf p_i$ be the total momentum along $\hat{\mathbf q}$. It commutes with the kinetic energy. It also commutes with $W$, which depends on coordinate differences. Hence

$$[Q,\rho_{\mathbf G}]=-g_{\mathbf G}\,\rho_{\mathbf G},\qquad[Q,H]={\sum_{\mathbf G}}'g_{\mathbf G}V_{\mathbf G}\,\rho_{-\mathbf G}.\tag{19}$$

The last commutator carries an explicit factor $\lambda$.

### B3. Extracting the powers of $q$

Apply (17a) to the wing $\bar\chi_{0\mathbf G}$ and (17b) to the wing $\bar\chi_{\mathbf G0}$. For the head, apply (17a) and then (17b). With (18),

$$\omega\Omega\,\bar\chi_{0\mathbf G}=\langle\!\langle\mathbf q\cdot\mathbf J_{\mathbf q};\rho_{-\mathbf q-\mathbf G}\rangle\!\rangle,$$

$$\omega\Omega\,\bar\chi_{\mathbf G0}=\langle\!\langle\rho_{\mathbf q+\mathbf G};\mathbf q\cdot\mathbf J_{-\mathbf q}\rangle\!\rangle,$$

$$\omega^2\Omega\,\bar\chi_{00}=Nq^2+\langle\!\langle\mathbf q\cdot\mathbf J_{\mathbf q};\mathbf q\cdot\mathbf J_{-\mathbf q}\rangle\!\rangle.$$

Premise: the Kubo functions of $H$ built from currents and densities are continuous at $\mathbf q=0$ for $\omega\ne0$. Then $\mathbf q\cdot\mathbf J_{\pm\mathbf q}$ may be replaced by $qQ$. To leading order in $q$,

$$\bar\chi_{0\mathbf G}=\frac q{\omega\Omega}\langle\!\langle Q;\rho_{-\mathbf G}\rangle\!\rangle,\qquad\bar\chi_{\mathbf G0}=\frac q{\omega\Omega}\langle\!\langle\rho_{\mathbf G};Q\rangle\!\rangle,\tag{20}$$

$$\bar\chi_{00}=\frac{q^2}{\omega^2}\Big[\bar n+\frac1\Omega\langle\!\langle Q;Q\rangle\!\rangle\Big].\tag{21}$$

### B4. Expansion in the lattice potential

At order $\lambda^0$ the body is that of the uniform gas:

$$\langle\!\langle\rho_{\mathbf G};\rho_{-\mathbf G'}\rangle\!\rangle=\Omega\,\chi_h(G,\omega)\,\delta_{\mathbf G\mathbf G'}.$$

Apply (17b) and (19) to the second function in (20):

$$\omega\langle\!\langle\rho_{\mathbf G};Q\rangle\!\rangle=\Omega\,g_{\mathbf G}n_{\mathbf G}-{\sum_{\mathbf G'}}'g_{\mathbf G'}V_{\mathbf G'}\langle\!\langle\rho_{\mathbf G};\rho_{-\mathbf G'}\rangle\!\rangle.$$

The sum already contains a factor $\lambda$, so the uniform body suffices at first order. By (3), the first term is $\Omega\,g_{\mathbf G}\chi_h(G,0)V_{\mathbf G}$. The two terms combine to

$$\omega\langle\!\langle\rho_{\mathbf G};Q\rangle\!\rangle=-\Omega\,g_{\mathbf G}\,\Delta\chi_h(G)\,V_{\mathbf G}.\tag{22}$$

In the same way, (17a) and $g_{-\mathbf G}=-g_{\mathbf G}$ give

$$\omega\langle\!\langle Q;\rho_{-\mathbf G}\rangle\!\rangle=\Omega\,g_{\mathbf G}\big[n_{-\mathbf G}-\chi_h(G,\omega)V_{-\mathbf G}\big]=-\Omega\,g_{\mathbf G}\,\Delta\chi_h(G)\,V_{-\mathbf G}.$$

The wings are therefore

$$\bar\chi_{\mathbf G0}=-\frac{q\,g_{\mathbf G}}{\omega^2}\,\Delta\chi_h\,V_{\mathbf G},\qquad\bar\chi_{0\mathbf G}=-\frac{q\,g_{\mathbf G}}{\omega^2}\,\Delta\chi_h\,V_{-\mathbf G}.\tag{23}$$

For the head, apply (17a) with $[Q,Q]=0$, and then use (22) at $-\mathbf G$:

$$\omega\langle\!\langle Q;Q\rangle\!\rangle={\sum_{\mathbf G}}'g_{\mathbf G}V_{\mathbf G}\langle\!\langle\rho_{-\mathbf G};Q\rangle\!\rangle=\frac\Omega\omega{\sum_{\mathbf G}}'g_{\mathbf G}^2\,\Delta\chi_h\,|V_{\mathbf G}|^2.$$

Equation (21) becomes, to second order,

$$\bar\chi_{00}=\frac{\bar nq^2}{\omega^2}+\frac{q^2}{\omega^4}{\sum_{\mathbf G}}'g_{\mathbf G}^2\,\Delta\chi_h\,|V_{\mathbf G}|^2.\tag{24}$$

### B5. Inversion

Partition $\bar\chi$ into head, wings and body. Each wing is of order $q\lambda$, so the body may be inverted at order $\lambda^0$:

$$\frac1{(\bar\chi^{-1})_{00}}=\bar\chi_{00}-{\sum_{\mathbf G}}'\frac{\bar\chi_{0\mathbf G}\,\bar\chi_{\mathbf G0}}{\chi_h(G,\omega)}.$$

The wing product is of order $q^2\lambda^2$, like the second term of (24). Insert (23) and (24):

$$\frac1{(\bar\chi^{-1})_{00}}=\frac{\bar nq^2}{\omega^2}+\frac{q^2}{\omega^4}{\sum_{\mathbf G}}'g_{\mathbf G}^2\,|V_{\mathbf G}|^2\Big[\Delta\chi_h-\frac{(\Delta\chi_h)^2}{\chi_h(G,\omega)}\Big].$$

The bracket simplifies:

$$\Delta\chi_h-\frac{(\Delta\chi_h)^2}{\chi_h(G,\omega)}=\frac{\chi_h(G,0)\,\Delta\chi_h}{\chi_h(G,\omega)}=-\chi_h(G,0)^2\,\Delta\Big(\frac1{\chi_h}\Big).$$

The static response is real, so (3) gives $\chi_h(G,0)^2|V_{\mathbf G}|^2=|n_{\mathbf G}|^2$. This eliminates the potential in favour of the density. Take the reciprocal and expand to second order:

$$q^2(\bar\chi^{-1})_{00}=\frac{\omega^2}{\bar n}+\frac1{\bar n^2}{\sum_{\mathbf G}}'g_{\mathbf G}^2\,|n_{\mathbf G}|^2\,\Delta\Big(\frac1{\chi_h}\Big).\tag{25}$$

The same partition gives the wing of the inverse at first order:

$$q\,(\bar\chi^{-1})_{\mathbf G0}=-\frac{q\,\bar\chi_{\mathbf G0}}{\chi_h(G,\omega)\,\bar\chi_{00}}=-g_{\mathbf G}\,\frac{n_{\mathbf G}}{\bar n}\,\Delta\Big(\frac1{\chi_h}\Big).\tag{26}$$

### B6. Subtraction

Steps B1 to B5 also hold for $W=0$ with $V_s$ in place of $V$. By (3), the density is the same. So $\chi_s^{-1}$ obeys (25) and (26) with $\chi_{sh}$ in place of $\chi_h$.

Form the difference (1). The term $\omega^2/\bar n$ cancels. The Coulomb term in (2) does not depend on frequency, so

$$\Delta\Big(\frac1{\chi_{sh}}\Big)-\Delta\Big(\frac1{\chi_h}\Big)=\Delta f_h.$$

The difference of the heads is

$$\alpha=\frac1{\bar n^2}{\sum_{\mathbf G}}'g_{\mathbf G}^2\,\Delta f_h(G)\,|n_{\mathbf G}|^2.$$

This is (5). The difference of the wings is (6).

## 4. Consequences and a bcc model

The following statements hold at order $\lambda^2$.

- **Uniform limit.** The coefficient $\alpha$ vanishes with the modulation, as $\lambda^2$.
- **Static limit.** If each $f_h(G,\omega)$ is continuous at $\omega=0$, then $\alpha\to0$ as $\omega\to0$. The limit $q\to0$ is taken first.
- **Adiabatic kernels.** A frequency-independent $f_h$ gives $\alpha=0$ at every frequency.
- **Sign.** The weights $g_{\mathbf G}^2|n_{\mathbf G}|^2$ are non-negative and $f_h(G,0)$ is real. If $\operatorname{Im}f_h(G,\omega)\le0$ for each $G$, then $\operatorname{Im}\alpha\le0$.

### A model of bcc sodium

Take a bcc lattice with cubic lattice constant $a$ and one conduction electron per site. Then $\bar n=2/a^3$, and the Fermi wave number is $k_F=(6\pi^2)^{1/3}/a$.

The shortest reciprocal vectors are the 12 vectors of type $(2\pi/a)(\pm1,\pm1,0)$, of length $G_1=2\sqrt2\,\pi/a$. The ratio $G_1/2k_F$ is 1.14. It exceeds 1, so no reciprocal vector connects two points of the Fermi sphere.

Let the first-order modulation lie in this shell, with a common amplitude $n_1$. The cross terms cancel in the sum over the shell:

$$\sum_{\text{shell}}g_{\mathbf G}^2=8\Big(\frac{2\pi}a\Big)^2(\hat q_x^2+\hat q_y^2+\hat q_z^2)=4G_1^2.$$

Equation (5) becomes independent of direction:

$$\alpha(\omega)=4G_1^2\,\Big|\frac{n_1}{\bar n}\Big|^2\,\big[f_h(G_1,\omega)-f_h(G_1,0)\big].\tag{27}$$

The model has the following assumed parameters.

- The lattice constant $a$ is 8 bohr.
- The relative amplitude $|n_1|/\bar n$ is 0.05.
- The uniform-gas kernel has the assumed form $\Delta f_h(G_1)=b\,\omega/(\omega+i\gamma)$, with $\gamma>0$ and $b$ equal to 4 hartree bohr³. This form is analytic in the upper half plane and vanishes at $\omega=0$.

Then, for real $\omega$,

$$\alpha(\omega)=\alpha_\infty\,\frac{\omega^2-i\gamma\omega}{\omega^2+\gamma^2},\qquad\alpha_\infty=4G_1^2\,\Big|\frac{n_1}{\bar n}\Big|^2\,b.$$

Here $G_1$ is 1.11 bohr⁻¹, and $\alpha_\infty$ is 0.0493 in atomic units. At $\omega=\gamma$, the real part of $\alpha$ is 0.0247 and the imaginary part is −0.0247. For $\omega\gg\gamma$, the ratio of the head of $f_{xc}$ to the Coulomb term $4\pi/q^2$ tends to $\alpha_\infty/4\pi$, which is 0.00393. These values are the model's, not those of sodium metal.

## 5. What each route assumes

### Both routes

1. The ground state and its response functions have expansions in $\lambda$ about the uniform gas at fixed $\bar n$. The head is kept to order $\lambda^2$ and the wings to order $\lambda$.
2. The limit $q\to0$ is taken at fixed $\omega\ne0$, order by order in $\lambda$.
3. A static Kohn–Sham potential reproduces the ground-state density. This gives (3).
4. The interaction is instantaneous and invariant under a common translation, and the kinetic energy is $p^2/2$.
5. The macroscopic Hartree field is counted as part of the driving field.
6. The functions $\chi_h$ and $\chi_{sh}$ are finite and nonzero at each $G\ne0$, at frequency $\omega$ and at zero frequency. Thus $f_h$ exists at both.

### Route A in addition

1. A Kohn–Sham system driven by a vector potential reproduces the induced current. The responses $R$ and $R_s$ are invertible, so the tensor kernel $K$ exists.
2. The matrices $M$ and $M_s$ are continuous at $\mathbf q=0$. This connects the sum rules (10) and (11) to the limit $q\to0$.
3. The ground state is invariant under time reversal. Reciprocity then supplies the row wings from the column wings.
4. The transverse blocks are invertible: $M_T(G)\ne0$ and $M_{sT}(G)\ne0$. The transverse kernel $f_T$ must exist, but its value cancels in step A5.

### Route B in addition

1. The response $\bar\chi$ is the Kubo function of the Hamiltonian without the interaction components $\pm\mathbf q$.
2. The current–current, current–density and density–density Kubo functions of that Hamiltonian, and of the Kohn–Sham Hamiltonian, are continuous at $\mathbf q=0$. This gives (20), (21) and the limit of the body.

Route B computes both wings directly, so it does not invoke reciprocity. It introduces neither a tensor kernel nor a transverse response.

### Where the premises enter

| Ingredient | Route A | Route B |
|---|---|---|
| Translation invariance | Rigidly displaced state, giving (10) | $[Q,W]=0$, giving (19) |
| Static term $f_h(G,0)$ | Displaced $V_{xc}$, through (4) and (11) | Equal-time commutator $\langle[\rho_{\mathbf G},Q]\rangle$, through (3) |
| Factor $1/q^2$ | Finite $S_{00}$ divided by $q^2$ in (15) | Inversion of a head of order $q^2$ in (25) |
| Components eliminated by block inversion | Transverse currents, in (14) | Densities at $\mathbf G\ne0$, in step B5 |
| Cancellation on subtraction | Inertial term and $f_T$ | $\omega^2/\bar n$ and $4\pi/G^2$ |